# Surface Green Function of a Chain and the Broadening of Filament Levels: verification in Python

```python
"""
Result under test: a semi-infinite chain (site energy 0, hopping -t) has the
retarded surface Green function
    g(E) = [E - i sqrt(4t^2-E^2)]/(2t^2)          for |E| < 2t
    g(E) = [E - sgn(E) sqrt(E^2-4t^2)]/(2t^2)     for |E| >= 2t
so the self-energy v^2 g of a contact (coupling -v) has a width
Gamma = -2 Im(v^2 g) only inside the band |E| < 2t.
Symbols: HF filament Hamiltonian, u its level vectors, Z filament weight of a
sharp state outside the band, T transmission. Energies in eV, lengths in nm,
times in the algebra in hbar/eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import eigh, eigvalsh_tridiagonal, solve_banded

t, v = 1.0, 0.4                       # electrode hopping, contact coupling
site, hop = 1.2, 0.8                  # filament site energy and hopping
spacing, temperature = 0.29, 300.0    # nm, K
HF = site * np.eye(3) - hop * (np.eye(3, k=1) + np.eye(3, k=-1))
levels, U = np.linalg.eigh(HF)
ends = np.diag([1.0, 0.0, 1.0])
contact_weight = U[0]**2 + U[2]**2


def surface_g(E):
    """Surface Green function on the real axis, electrode centred at zero."""
    E = np.asarray(E, float)
    outside = np.sqrt(np.maximum(E**2 - 4*t**2, 0))
    inside = np.sqrt(np.maximum(4*t**2 - E**2, 0))
    return (E - np.sign(E)*outside - 1j*inside) / (2*t**2)


def g_decaying(z):
    """Root with |t g| < 1, valid everywhere off the band."""
    z = complex(z)
    return z / (2*t**2) * (1 - np.sqrt(1 - 4*t**2 / z**2))


def g_continued(z):
    """In-band form continued below the real axis, for resonance poles."""
    z = complex(z)
    return (z - 1j*np.sqrt(4*t**2 - z**2)) / (2*t**2)


def gamma(E):
    return -2 * v**2 * surface_g(E).imag


def find_pole(start, g_left, g_right):
    """Self-consistent eigenvalue of HF + self-energy nearest to start."""
    z = complex(start)
    for _ in range(300):
        sigma = v**2 * np.diag([g_left(z), 0, g_right(z)])
        w = np.linalg.eigvals(HF + sigma)
        new = w[np.argmin(abs(w - z))]
        if abs(new - z) < 1e-13:
            return new
        z = new
    raise RuntimeError("pole iteration did not converge")


def junction(n_lead, shift_left=0.0, shift_right=0.0):
    """Explicit finite junction: lead, three filament atoms, lead."""
    size = 2*n_lead + 3
    diagonal = np.full(size, site)
    diagonal[:n_lead] = shift_left
    diagonal[n_lead + 3:] = shift_right
    off = np.full(size - 1, -t)
    off[n_lead - 1] = off[n_lead + 2] = -v
    off[n_lead:n_lead + 2] = -hop
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def survival(energies, overlaps, times):
    phases = np.exp(-1j * np.outer(times, energies))
    return abs(phases @ overlaps**2)**2


# Surface Green function against the resolvent of a long explicit chain
def chain_resolvent(z, n=3000):
    bands = np.zeros((3, n), complex)
    bands[0, 1:] = t
    bands[1] = z
    bands[2, :-1] = t
    source = np.zeros(n, complex)
    source[0] = 1
    return solve_banded((1, 1), bands, source)[0]


for E in (-2.7, -1.3, 0.1, 1.9, 2.4):
    z = E + 0.02j
    assert abs(chain_resolvent(z) - g_decaying(z)) < 1e-9
    assert abs(g_decaying(E + 1e-10j) - surface_g(E)) < 1e-8
for E in (-2.5, 2.2, 3.0):
    assert abs(chain_resolvent(E) - surface_g(E)) < 1e-9

# Moments of the surface density of states against powers of the Hamiltonian
theta = (np.arange(4000) + 0.5) * np.pi / 4000
E_band = 2*t*np.cos(theta)
dE = 2*t*np.sin(theta) * np.pi / 4000
small = -t * (np.eye(12, k=1) + np.eye(12, k=-1))
for n in (0, 1, 2, 4, 6):
    moment = np.sum(-surface_g(E_band).imag / np.pi * E_band**n * dE)
    assert abs(moment - np.linalg.matrix_power(small, n)[0, 0]) < 1e-5

# Threshold for a state above the band: one level on one chain
v_strong = 0.9
threshold = 2*t - v_strong**2 / t
for offset, expected in ((-0.1, 0), (0.1, 1)):
    d = np.zeros(800)
    d[0] = threshold + offset
    o = np.full(799, -t)
    o[0] = -v_strong
    assert np.sum(eigvalsh_tridiagonal(d, o) > 2*t) == expected

# Filament levels: two resonances and one sharp state
pole_low = find_pole(levels[0], g_continued, g_continued)
pole_mid = find_pole(levels[1], g_continued, g_continued)
E_sharp = find_pole(levels[2], g_decaying, g_decaying).real
w_b, vec_b = np.linalg.eigh(HF + v**2 * surface_g(E_sharp).real * ends)
u_b = vec_b[:, np.argmin(abs(w_b - E_sharp))]
g_slope = (1 - E_sharp / np.sqrt(E_sharp**2 - 4*t**2)) / (2*t**2)
Z = 1 / (1 - v**2 * g_slope * (u_b[0]**2 + u_b[2]**2))

n_lead = 400
w_full, c_full = np.linalg.eigh(junction(n_lead))
c_fil = c_full[n_lead:n_lead + 3]
assert np.sum(abs(w_full) > 2*t) == 1
assert abs(w_full[-1] - E_sharp) < 1e-9
assert abs(np.sum(c_fil[:, -1]**2) - Z) < 1e-8


def filament_G(E):
    E = np.atleast_1d(E)
    M = E[:, None, None]*np.eye(3) - HF
    M = M - v**2 * surface_g(E)[:, None, None] * ends
    return np.linalg.inv(M)


# Sum rule: in-band spectrum plus sharp weight counts the orbitals
G_band = filament_G(E_band)
column_weight = np.sum(abs(G_band)**2, axis=1)
spectrum = gamma(E_band) * (column_weight[:, 0] + column_weight[:, 2]) / (2*np.pi)
in_band_weight = np.sum(spectrum * dE)
assert abs(in_band_weight + Z - 3) < 1e-4

# Time evolution: in-band level decays at its pole width, outer level persists
width_low, width_mid = -2*pole_low.imag, -2*pole_mid.imag
p = survival(w_full, U[:, 1] @ c_fil, np.array([3.0, 15.0]))
decay_rate = np.log(p[0] / p[1]) / 12
assert abs(decay_rate / width_mid - 1) < 0.03   # band-edge tails remain
late = survival(w_full, U[:, 2] @ c_fil, np.linspace(100, 200, 201)).mean()
persist = (Z * (U[:, 2] @ u_b)**2)**2
assert abs(late - persist) < 0.01

# A level with a node at the contact stays sharp inside the band
H_node = np.zeros((403, 403))
H_node[:3, :3] = HF
H_node[3:, 3:] = -t * (np.eye(400, k=1) + np.eye(400, k=-1))
H_node[1, 3] = H_node[3, 1] = -v
c_node = np.linalg.eigh(H_node)[1][:3]
assert np.max((U[:, 1] @ c_node)**2) > 1 - 1e-8
assert np.max((U[:, 1] @ c_fil)**2) < 0.2


# Transmission against direct matching of Bloch waves
def transmission(E):
    return gamma(E)**2 * abs(filament_G(E)[:, 0, 2])**2


def matched_transmission(E):
    k = np.arccos(-E / (2*t))
    f = np.exp(1j*k)
    A = np.zeros((5, 5), complex)      # unknowns: r, three atoms, tau
    b = np.zeros(5, complex)
    A[0, 0], A[0, 1] = E*f + t*f**2, v
    b[0] = -(E/f + t/f**2)
    A[1:4, 1:4] = E*np.eye(3) - HF
    A[1, 0], b[1] = v*f, -v/f
    A[3, 4] = v*f
    A[4, 3], A[4, 4] = v, E*f + t*f**2
    return abs(np.linalg.solve(A, b)[4])**2


for E in (-1.5, 0.0, 0.3, 1.2, 1.9):
    assert abs(transmission(E)[0] - matched_transmission(E)) < 1e-10

# Effects that the model neglects, sized for the example
kT = sc.k * temperature / sc.e
E_th = np.linspace(-0.6, 0.6, 4001)
minus_df = 1 / (4*kT*np.cosh(E_th / (2*kT))**2)
T_zero = transmission(0.0)[0]
T_warm = trapezoid(transmission(E_th) * minus_df, E_th)
G0 = 2*sc.e**2 / sc.h * 1e6


def surface_g_cubic(E, n):
    """Surface atom of a semi-infinite simple cubic crystal, same hopping."""
    k = (np.arange(n) + 0.5) * np.pi / n
    sideways = -2*t*(np.cos(k)[:, None] + np.cos(k)[None, :])
    return surface_g(E - sideways).mean()


E_cube = np.linspace(-6*t, 6*t, 1201)
rho_cube = np.array([-surface_g_cubic(E, 40).imag / np.pi for E in E_cube])
assert abs(trapezoid(rho_cube * E_cube**2, E_cube) - 5*t**2) < 0.01
width_cubic = (-2 * v**2 * surface_g_cubic(E_sharp, 400).imag
               * (u_b[0]**2 + u_b[2]**2))

bias = 1.0
pole_bias = find_pole(E_sharp, lambda z: g_continued(z - bias/2),
                      lambda z: g_decaying(z + bias/2))
width_bias = -2*pole_bias.imag
w_v, c_v = np.linalg.eigh(junction(n_lead, bias/2, -bias/2))
p = survival(w_v, U[:, 2] @ c_v[n_lead:n_lead + 3], np.array([40.0, 100.0]))
rate_bias = np.log(p[0] / p[1]) / 60
assert abs(rate_bias / width_bias - 1) < 0.05   # nearby band-edge tail

overlap = 0.1
S = np.eye(3) + overlap * (np.eye(3, k=1) + np.eye(3, k=-1))
top_overlap = eigh(HF, S, eigvals_only=True)[-1]
edge_overlap = 2*t / (1 - 2*overlap)
reorganisation, permittivity, barrier = 0.1, 4.0, 3.0
vibration = np.sqrt(8*np.log(2)) * np.sqrt(2*reorganisation*kT)
charging = sc.e / (4*np.pi*sc.epsilon_0*permittivity * 2*spacing*1e-9)
kappa = np.sqrt(2*sc.m_e*barrier*sc.e) / sc.hbar * 1e-9
direct = np.exp(-2*kappa*4*spacing)
hbar_fs = sc.hbar / sc.e * 1e15
hartree = sc.physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="", form=".4f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("electrode hopping t", t, "eV", ".2f")
show("contact coupling v", v, "eV", ".2f")
show("filament site energy", site, "eV", ".2f")
show("filament hopping", hop, "eV", ".2f")
show("atomic spacing", spacing, "nm", ".2f")
show("temperature", temperature, "K", ".0f")
show("band top 2t", 2*t, "eV", ".2f")
for E in (0.0, 1.0, 2.0, 2.5):
    g = complex(surface_g(E))
    print(f"E={E:.1f} eV: Re g={g.real:.4f}, Im g={g.imag:.4f} 1/eV,"
          f" Gamma={float(gamma(E)):.4f} eV")
for i, name in enumerate(("low", "middle", "high")):
    print(f"{name} bare level: {levels[i]:.4f} eV, weight on contacts"
          f" {contact_weight[i]:.3f}, first-order width"
          f" {float(gamma(levels[i]))*contact_weight[i]:.4f} eV")
show("low resonance energy", pole_low.real, "eV")
show("low resonance width", width_low, "eV")
show("low resonance lifetime", hbar_fs / width_low, "fs", ".2f")
show("middle resonance energy", pole_mid.real, "eV")
show("middle resonance width", width_mid, "eV")
show("middle resonance width, converted", width_mid / hartree, "hartree", ".5f")
show("middle resonance lifetime", hbar_fs / width_mid, "fs", ".2f")
show("middle decay rate times hbar, time evolution", decay_rate, "eV")
show("sharp level energy", E_sharp, "eV")
show("sharp level distance above band", E_sharp - 2*t, "eV")
show("sharp level filament weight Z", Z)
show("in-band filament weight", in_band_weight)
show("high level late survival, time evolution", late)
show("high level late survival, from Z", persist)
show("strong coupling in threshold test", v_strong, "eV", ".2f")
show("bare-level threshold for state above band", threshold, "eV", ".2f")
show("transmission at Fermi energy", T_zero)
show("conductance at 0 K", G0*T_zero, "uS", ".2f")
show("conductance at 300 K", G0*T_warm, "uS", ".2f")
show("thermal energy kT", kT, "eV")
show("cubic electrode band top", 6*t, "eV", ".2f")
show("first-order cubic-electrode width at sharp level", width_cubic, "eV")
show("bias lifting left band top to zero-bias sharp level", 2*(E_sharp - 2*t), "V", ".3f")
show("bias used in biased case", bias, "V", ".2f")
show("high level energy under this bias", pole_bias.real, "eV")
show("high level width under this bias", width_bias, "eV")
show("same width from time evolution", rate_bias, "eV")
show("assumed neighbour overlap", overlap, "", ".2f")
show("band top with overlap", edge_overlap, "eV", ".3f")
show("high bare level with overlap", top_overlap, "eV", ".3f")
show("assumed reorganisation energy", reorganisation, "eV", ".2f")
show("classical vibrational full width at half maximum", vibration, "eV", ".3f")
show("assumed relative permittivity", permittivity, "", ".1f")
show("charging energy scale over filament length", charging, "eV", ".2f")
show("assumed oxide barrier", barrier, "eV", ".1f")
show("electrode gap", 4*spacing, "nm", ".2f")
show("direct tunnelling factor across gap, free-electron mass", direct, "", ".1e")
print("verified")
```

Printed output:

```
electrode hopping t: 1.00 eV
contact coupling v: 0.40 eV
filament site energy: 1.20 eV
filament hopping: 0.80 eV
atomic spacing: 0.29 nm
temperature: 300 K
band top 2t: 2.00 eV
E=0.0 eV: Re g=0.0000, Im g=-1.0000 1/eV, Gamma=0.3200 eV
E=1.0 eV: Re g=0.5000, Im g=-0.8660 1/eV, Gamma=0.2771 eV
E=2.0 eV: Re g=1.0000, Im g=0.0000 1/eV, Gamma=-0.0000 eV
E=2.5 eV: Re g=0.5000, Im g=0.0000 1/eV, Gamma=-0.0000 eV
low bare level: 0.0686 eV, weight on contacts 0.500, first-order width 0.1599 eV
middle bare level: 1.2000 eV, weight on contacts 1.000, first-order width 0.2560 eV
high bare level: 2.3314 eV, weight on contacts 0.500, first-order width -0.0000 eV
low resonance energy: 0.0748 eV
low resonance width: 0.1662 eV
low resonance lifetime: 3.96 fs
middle resonance energy: 1.3143 eV
middle resonance width: 0.2639 eV
middle resonance width, converted: 0.00970 hartree
middle resonance lifetime: 2.49 fs
middle decay rate times hbar, time evolution: 0.2655 eV
sharp level energy: 2.3759 eV
sharp level distance above band: 0.3759 eV
sharp level filament weight Z: 0.9658
in-band filament weight: 2.0342
high level late survival, time evolution: 0.9321
high level late survival, from Z: 0.9321
strong coupling in threshold test: 0.90 eV
bare-level threshold for state above band: 1.19 eV
transmission at Fermi energy: 0.4582
conductance at 0 K: 35.50 uS
conductance at 300 K: 38.68 uS
thermal energy kT: 0.0259 eV
cubic electrode band top: 6.00 eV
first-order cubic-electrode width at sharp level: 0.0541 eV
bias lifting left band top to zero-bias sharp level: 0.752 V
bias used in biased case: 1.00 V
high level energy under this bias: 2.3879 eV
high level width under this bias: 0.0306 eV
same width from time evolution: 0.0307 eV
assumed neighbour overlap: 0.10
band top with overlap: 2.500 eV
high bare level with overlap: 2.715 eV
assumed reorganisation energy: 0.10 eV
classical vibrational full width at half maximum: 0.169 eV
assumed relative permittivity: 4.0
charging energy scale over filament length: 0.62 eV
assumed oxide barrier: 3.0 eV
electrode gap: 1.16 nm
direct tunnelling factor across gap, free-electron mass: 1.1e-09
verified
```
